# Differential internal efficiency of a quantum cascade laser stage: a program that tests the result

```python
"""
Differential internal efficiency of a quantum cascade laser, per stage.
Result under test: above threshold, with all current injected in level 3,
    d(stimulated rate)/d(electron flux) = t_eff / (t_eff + t2),
    t_eff = t3 (1 - t2/t32),   1/t3 = 1/t32 + 1/t31 + 1/t_escape.
t32: lifetime of level 3 against decay to level 2; t31: to lower states;
t2: lifetime of level 2. Times are in ps, sheet densities in 1e10 cm^-2,
electron flux j in 1e10 cm^-2 per ps. Device values are rough typical ones
for a GaAs/AlGaAs laser near 9 um.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

UNIT = 1e14                                  # 1e10 cm^-2 in m^-2
e, hbar, kB = const.e, const.hbar, const.k
KA = e * UNIT * 1e12 / 1e7                   # flux unit -> kA/cm^2

# ---------- rough device parameters ----------
t32, t31, t2 = 2.0, 4.0, 0.3                 # ps
stages, wavelength, index = 36, 9e-6, 3.3
gain_coeff = 1200.0                          # m^-1 per 1e10 cm^-2
loss_mirror, loss_guide = 800.0, 2000.0      # m^-1
length, width, period = 1.5e-3, 20e-6, 45e-9  # m
doping = 40.0                                # 1e10 cm^-2 per stage
backfill_energy = 0.100                      # eV
T_cold, T_warm = 77.0, 300.0                 # K
photon_eV = const.h * const.c / wavelength / e
area = length * width
speed = const.c / index * 1e-12              # m/ps
loss = loss_mirror + loss_guide
t_photon = 1 / (speed * loss)
G = speed * gain_coeff / stages              # stimulated coefficient
inv_th = loss / gain_coeff


def lifetimes(a32, a31, a2, escape_rate=0.0):
    a3 = 1 / (1 / a32 + 1 / a31 + escape_rate)
    return a3, a3 * (1 - a2 / a32)


t3, t_eff = lifetimes(t32, t31, t2)
eta = t_eff / (t_eff + t2)
j_th = inv_th / t_eff


def clamped(j, inv, a32, a31, a2, p3=1.0, p2=0.0, back=0.0,
            escape=0.0, up=0.0):
    """Steady n3, n2 and stimulated rate at a fixed inversion."""
    out3 = 1 / a32 + 1 / a31 + escape
    M = np.array([[out3, -up, 1.0],
                  [-1 / a32, 1 / a2 + up, -1.0],
                  [1.0, -1.0, 0.0]])
    return np.linalg.solve(M, np.array([p3 * j, p2 * j + back / a2, inv]))


def slope_and_threshold(inv, *times, **extra):
    r1 = clamped(1.0, inv, *times, **extra)[2]
    r2 = clamped(2.0, inv, *times, **extra)[2]
    return r2 - r1, 1.0 - r1 / (r2 - r1)


# ---------- test 1: full nonlinear laser dynamics, no clamping imposed ----
one_photon = 1 / (area * UNIT)               # one photon in the mode


def laser(j):
    def rhs(t, y):
        n3, n2, P = y
        stim = G * (P * (n3 - n2) + one_photon * n3)
        return [j - n3 / t3 - stim,
                n3 / t32 + stim - n2 / t2,
                stages * stim - P / t_photon]
    sol = solve_ivp(rhs, (0, 3000), [0, 0, 0], method="LSODA",
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


ja, jb = 1.5 * j_th, 1.8 * j_th
ya, yb, y_below = laser(ja), laser(jb), laser(0.8 * j_th)
eta_dyn = (yb[2] - ya[2]) / t_photon / stages / (jb - ja)
assert abs(eta_dyn - eta) < 1e-5
assert abs(ya[0] - ya[1] - inv_th) < 1e-5 * inv_th
assert abs(yb[0] - yb[1] - inv_th) < 1e-5 * inv_th
assert y_below[2] < 1e-5 * ya[2]
rate_a = ya[2] / t_photon / stages
assert abs(ja - rate_a / eta_dyn - j_th) < 1e-4 * j_th
pop_slope = t3 * t2 / (t_eff + t2)
assert abs((yb[0] - ya[0]) / (jb - ja) - pop_slope) < 1e-4
assert abs((yb[1] - ya[1]) / (jb - ja) - pop_slope) < 1e-4


def power_W(P):
    return photon_eV * e * P * UNIT * area * speed * loss_mirror * 1e12


amps = e * UNIT * 1e12 * area                # A per flux unit
slope_WA = stages * photon_eV * loss_mirror / loss * eta
slope_dyn = (power_W(yb[2]) - power_W(ya[2])) / ((jb - ja) * amps)
assert abs(slope_dyn / slope_WA - 1) < 1e-4

# ---------- test 2: random lifetimes, injection, escape, backfilling ------
rng = np.random.default_rng(4)
for _ in range(200):
    a32, a31 = rng.uniform(0.5, 5, 2)
    a2 = a32 * rng.uniform(0.02, 0.9)
    esc, back, inv = rng.uniform(0, 1, 3)
    a3, ae = lifetimes(a32, a31, a2, esc)
    s, j0 = slope_and_threshold(inv, a32, a31, a2, escape=esc, back=back)
    assert abs(s - ae / (ae + a2)) < 1e-9
    assert abs(j0 / ((inv + back) / ae) - 1) < 1e-7
    p3 = rng.uniform(0.5, 1)
    p2 = (1 - p3) * rng.uniform()
    s, _j = slope_and_threshold(inv, a32, a31, a2, escape=esc, p3=p3, p2=p2)
    assert abs(s - (p3 * ae - p2 * a2) / (ae + a2)) < 1e-9


# ---------- test 3: populations at a given stimulated coefficient --------
def inversion(stim, a32, a31, a2):
    """n3 - n2 per unit flux, for an array of stimulated coefficients."""
    stim = np.atleast_1d(np.asarray(stim, float))
    M = np.empty((stim.size, 2, 2))
    M[:, 0, 0] = 1 / a32 + 1 / a31 + stim
    M[:, 0, 1] = -stim
    M[:, 1, 0] = -1 / a32 - stim
    M[:, 1, 1] = 1 / a2 + stim
    b = np.zeros((stim.size, 2, 1))
    b[:, 0, 0] = 1
    n = np.linalg.solve(M, b)[:, :, 0]
    return n[:, 0] - n[:, 1]


assert inversion(0.0, 2.0, 4.0, 2.2)[0] < 0 < inversion(0.0, 2.0, 4.0, 1.8)[0]

# standing wave along the cavity: local intensity 2 cos^2 (full contrast, as
# for ideal mirrors), modal gain weighted in the same way; uniform current
# density, no diffusion, and no lateral mode profile
weight = 2 * np.cos(np.pi * (np.arange(400) + 0.5) / 400) ** 2


def flux_standing(stim):
    return inv_th / np.mean(weight * inversion(stim * weight, t32, t31, t2))


def standing_slope(stim):
    h = 1e-3 * stim
    return 2 * h * inv_th / (flux_standing(stim + h) - flux_standing(stim - h))


for stim in (0.05, 0.5, 3.0):
    s = stim * (t_eff + t2)
    closed = s / (1 - 1 / np.sqrt(1 + 2 * s))
    assert abs(flux_standing(stim) / j_th / closed - 1) < 1e-8
near_factor = standing_slope(1e-3) / eta
assert abs(near_factor - 2 / 3) < 3e-3       # finite distance from threshold
stim_op = brentq(lambda x: flux_standing(x) - ja, 1e-3, 10)
op_factor = standing_slope(stim_op) / eta
rate_standing = stim_op * inv_th

# ---------- neglected effects, sized for this device ----------
eta_lower = slope_and_threshold(inv_th, t32, t31, t2, p3=0.9, p2=0.1)[0]
eta_bypass = slope_and_threshold(inv_th, t32, t31, t2, p3=0.9)[0]
t_escape = 10.0
eta_escape = slope_and_threshold(inv_th, t32, t31, t2, escape=1 / t_escape)[0]


def boltz(energy, T):
    return np.exp(-energy * e / (kB * T))


back_cold = doping * boltz(backfill_energy, T_cold)
back_warm = doping * boltz(backfill_energy, T_warm)
phonon_eV = 0.036


def emission_factor(T):
    return 1 / (1 - boltz(phonon_eV, T))     # 1 + Bose occupation


shorten = emission_factor(T_warm) / emission_factor(T_cold)
warm_times = [t / shorten for t in (t32, t31, t2)]
eta_warm, jth_warm = slope_and_threshold(inv_th, *warm_times, back=back_warm)
assert abs(eta_warm - eta) < 1e-10
eta_return = slope_and_threshold(inv_th, t32, t31, t2,
                                 up=boltz(photon_eV, T_warm) / t32)[0]

# resonant tunnelling from injector to level 3: density-matrix steady state
splitting_eV, dephasing = 0.005, 0.1         # eV, ps
omega = splitting_eV * e / (2 * hbar) * 1e-12
H = np.array([[0, omega], [omega, 0]])
L = -1j * (np.kron(H, np.eye(2)) - np.kron(np.eye(2), H.T))
L[1, 1] -= 1 / dephasing
L[2, 2] -= 1 / dephasing
L[3, 3] -= 1 / t3
L[0, 3] += 1 / t3
L[0] = [1, 0, 0, 1]                          # total occupation is one
rho = np.linalg.solve(L, np.array([1, 0, 0, 0], complex))
ceiling = doping * rho[3].real / t3
W = 2 * omega ** 2 * dephasing
assert abs(ceiling / (doping * W / (1 + 2 * W * t3)) - 1) < 1e-9

# occupation at the bottom of the upper subband (GaAs mass, 77 K)
mass = 0.067 * const.m_e
dos_kT = mass * kB * T_cold / (np.pi * hbar ** 2) / UNIT
occupation = 1 - np.exp(-ya[0] / dos_kT)
fugacity = occupation / (1 - occupation)
fermi_n = dos_kT * quad(lambda x: fugacity * np.exp(-x)
                        / (1 + fugacity * np.exp(-x)), 0, 60)[0]
assert abs(fermi_n / ya[0] - 1) < 1e-7

mobility = 1.0                               # m^2/(V s), rough, 77 K
diffusion = mobility * kB * T_cold / e
wavevector = 2 * np.pi * index / wavelength
wash = 4 * wavevector ** 2 * diffusion * t3 * 1e-12
field = (photon_eV + backfill_energy) / period          # V/m
heat_capacity = 0.9e6                        # J/(m^3 K), rough, 77 K
pulse = 100e-9
heating = ja * KA * 1e7 * field * pulse / heat_capacity

# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("lifetime 3 to 2", t32, "ps")
show("lifetime 3 to lower states", t31, "ps")
show("lifetime of level 2", t2, "ps")
show("total lifetime of level 3", t3, "ps")
show("effective upper lifetime", t_eff, "ps")
show("efficiency, formula", eta, "", 6)
show("efficiency, laser dynamics", eta_dyn, "", 6)
show("stages", stages)
show("wavelength", wavelength * 1e6, "um")
show("photon energy", photon_eV, "eV")
show("modal gain per 1e10 cm^-2", gain_coeff / 100, "cm^-1")
show("mirror loss", loss_mirror / 100, "cm^-1")
show("waveguide loss", loss_guide / 100, "cm^-1")
show("cavity length", length * 1e3, "mm")
show("ridge width", width * 1e6, "um")
show("photon lifetime", t_photon, "ps")
show("threshold inversion", inv_th, "1e10 cm^-2")
show("threshold current density", j_th * KA, "kA/cm^2")
show("threshold current", j_th * amps, "A")
show("current density at 1.5 threshold", ja * KA, "kA/cm^2")
show("n3 at 1.5 threshold", ya[0], "1e10 cm^-2")
show("n2 at 1.5 threshold", ya[1], "1e10 cm^-2")
show("n3 at 1.8 threshold", yb[0], "1e10 cm^-2")
show("n2 at 1.8 threshold", yb[1], "1e10 cm^-2")
show("photons per electron and stage at 1.5", rate_a / ja)
show("population slope dn/dj", pop_slope, "ps")
show("slope efficiency, both facets", slope_WA, "W/A")
show("slope from laser dynamics", slope_dyn, "W/A")
show("output at 1.5 threshold, both facets", power_W(ya[2]), "W")
show("efficiency, 10% injected into level 2", eta_lower)
show("efficiency, 10% bypassing both levels", eta_bypass)
show("assumed escape lifetime", t_escape, "ps")
show("efficiency with escape", eta_escape)
show("sheet doping per stage", doping, "1e10 cm^-2")
show("backfilling energy", backfill_energy * 1e3, "meV")
show("Boltzmann backfilling at 77 K", back_cold, "1e10 cm^-2", 2)
show("Boltzmann backfilling at 300 K", back_warm, "1e10 cm^-2", 3)
show("phonon energy", phonon_eV * 1e3, "meV")
show("phonon emission rate factor, 300 K over 77 K", shorten)
show("threshold at 300 K, both effects", jth_warm * KA, "kA/cm^2")
show("efficiency at 300 K, both effects", eta_warm)
show("efficiency, thermal return 2 to 3, 300 K", eta_return)
show("standing-wave slope factor near threshold", near_factor, "", 3)
show("standing-wave slope factor at 1.5", op_factor, "", 3)
show("standing-wave/uniform output at 1.5", rate_standing / rate_a, "", 3)
show("assumed mobility", mobility * 1e4, "cm^2/(V s)")
show("grating diffusion rate times t3", wash, "", 2)
show("injector splitting", splitting_eV * 1e3, "meV")
show("tunnelling dephasing time", dephasing, "ps")
show("tunnelling current limit without laser light", ceiling * KA, "kA/cm^2", 3)
show("occupation at upper subband bottom", occupation, "", 2)
show("stage length", period * 1e9, "nm")
show("mean electric field", field / 1e8, "MV/cm", 3)
show("assumed heat capacity", heat_capacity / 1e6, "J/(cm^3 K)")
show("pulse length", pulse * 1e9, "ns")
show("adiabatic heating per pulse, upper bound", heating, "K", 2)
print("every check passed")
```

It prints:

```
lifetime 3 to 2: 2 ps
lifetime 3 to lower states: 4 ps
lifetime of level 2: 0.3 ps
total lifetime of level 3: 1.333 ps
effective upper lifetime: 1.133 ps
efficiency, formula: 0.790698
efficiency, laser dynamics: 0.790698
stages: 36
wavelength: 9 um
photon energy: 0.1378 eV
modal gain per 1e10 cm^-2: 12 cm^-1
mirror loss: 8 cm^-1
waveguide loss: 20 cm^-1
cavity length: 1.5 mm
ridge width: 20 um
photon lifetime: 3.931 ps
threshold inversion: 2.333 1e10 cm^-2
threshold current density: 3.299 kA/cm^2
threshold current: 0.9896 A
current density at 1.5 threshold: 4.948 kA/cm^2
n3 at 1.5 threshold: 3.032 1e10 cm^-2
n2 at 1.5 threshold: 0.699 1e10 cm^-2
n3 at 1.8 threshold: 3.205 1e10 cm^-2
n2 at 1.8 threshold: 0.8714 1e10 cm^-2
photons per electron and stage at 1.5: 0.2636
population slope dn/dj: 0.2791 ps
slope efficiency, both facets: 1.12 W/A
slope from laser dynamics: 1.12 W/A
output at 1.5 threshold, both facets: 0.5544 W
efficiency, 10% injected into level 2: 0.6907
efficiency, 10% bypassing both levels: 0.7116
assumed escape lifetime: 10 ps
efficiency with escape: 0.7692
sheet doping per stage: 40 1e10 cm^-2
backfilling energy: 100 meV
Boltzmann backfilling at 77 K: 1.1e-05 1e10 cm^-2
Boltzmann backfilling at 300 K: 0.836 1e10 cm^-2
phonon energy: 36 meV
phonon emission rate factor, 300 K over 77 K: 1.325
threshold at 300 K, both effects: 5.935 kA/cm^2
efficiency at 300 K, both effects: 0.7907
efficiency, thermal return 2 to 3, 300 K: 0.7914
standing-wave slope factor near threshold: 0.667
standing-wave slope factor at 1.5: 0.723
standing-wave/uniform output at 1.5: 0.697
assumed mobility: 1e+04 cm^2/(V s)
grating diffusion rate times t3: 0.19
injector splitting: 5 meV
tunnelling dephasing time: 0.1 ps
tunnelling current limit without laser light: 21.3 kA/cm^2
occupation at upper subband bottom: 0.15
stage length: 45 nm
mean electric field: 0.0528 MV/cm
assumed heat capacity: 0.9 J/(cm^3 K)
pulse length: 100 ns
adiabatic heating per pulse, upper bound: 29 K
every check passed
```
